Optimum doping profile for a graded 4H-SiC drift layer at constant critical field

Question

I am modelling a graded n-type 4H-SiC epilayer that has to block 3300 V. The model has an assumed critical field Ec = 2.5 × 10⁶ V/cm that does not depend on doping, an assumed relative permittivity of 10 and an assumed electron mobility μ = 900 cm²/(V s). Which doping profile N(x) gives the lowest specific on-resistance, and how much does it gain over uniform doping? I would like to see the answer derived in two different ways. I am also worried because the profile I found goes to infinity at the substrate.

Answer

The optimum has N proportional to 1/E, where E is the field at breakdown:

E(x) = Ec √(1 − x/W), with W = 3BV/(2Ec)
N(x) = ε Ec² / [3 q BV √(1 − x/W)]
Ron,sp = 3BV² / (ε μ Ec³)

This resistance is one quarter below that of a uniformly doped layer with a triangular field. The infinity at the substrate is integrable, and a capped profile costs little, as computed below.

Setting up the problem

Let x run from the blocking junction (x = 0) to the heavily doped substrate (x = W). E is the magnitude of the field at breakdown, BV is the voltage across the drift layer at that point, and ε is the absolute permittivity. The notation ∫[a,b] means the integral from a to b.

With fully ionised donors and a depleted layer, Poisson's equation reads

dE/dx = −g, with g = qN/ε > 0.

The field therefore peaks at the junction, and breakdown means E(0) = Ec. The field at the substrate is E₁ ≥ 0, left free for now. An undepleted remainder would add resistance and hold no voltage, so W is taken as the width depleted at breakdown.

In the on-state the electron density equals N, so

Ron,sp = ∫[0,W] dx/(qμN) = (1/εμ) ∫[0,W] dx/g.

Define ρ = εμ Ron,sp = ∫[0,W] dx/g. The task is to minimise ρ at fixed BV = ∫[0,W] E dx and fixed Ec, with W free.

Derivation 1: use the field as the variable

Since N > 0, E falls strictly with x, and x can be written as a function of E. Let

s(E) = −dx/dE = 1/g = ε/(qN).

A slice of field dE occupies a width s dE and contributes s² dE to ρ. Hence

ρ = ∫[E₁,Ec] s² dE
BV = ∫[E₁,Ec] E s dE.

The unknown width has disappeared from the limits, and no derivative of s occurs. With a multiplier 2λ, the variation of ρ − 2λBV is

∫[E₁,Ec] 2(s − λE) δs dE.

It vanishes for every δs if s = λE. This is the statement N ∝ 1/E.

The voltage condition fixes λ. Write D = Ec³ − E₁³. Then BV = λD/3, so λ = 3BV/D.

To see that this is a minimum, write any competing profile as s = λE + η. It must hold the same voltage, so ∫[E₁,Ec] E η dE = 0. The cross term in s² then integrates to zero, and

ρ = 3BV²/D + ∫[E₁,Ec] η² dE.

The last term cannot be negative, and it vanishes for η = 0. The remaining freedom is E₁. The first term is smallest when D is largest, which means E₁ = 0 and D = Ec³. Therefore

ρ = 3BV²/Ec³, Ron,sp = 3BV²/(εμEc³).

The profile follows from s = 3BV E/Ec³. Integrating from the junction,

x = ∫[E,Ec] s dE′ = (3BV/(2Ec)) (1 − E²/Ec²),

where s is taken at E′. Setting E = 0 gives W = 3BV/(2Ec), and solving for E gives E = Ec √(1 − x/W). Finally,

N = ε/(qs) = εEc³/(3qBV E) = εEc²/[3qBV √(1 − x/W)].

Derivation 2: build the layer slice by slice

This route stays in position space and uses dynamic programming. Let U(x) be the voltage still to be held between x and the substrate. Then

dE/dx = −g, dU/dx = −E,

starting from E = Ec and U = BV, and ending with U = 0.

Let S(E,U) be the least possible ρ of a remaining layer that starts at field E and must hold voltage U. Its form follows from scaling. Multiply all fields by a and all lengths by b. Then U is multiplied by ab, g by a/b, and ρ by b²/a. Choosing a = 1/E and b = E/U brings every case to unit field and unit voltage, so

S = k U²/E³

with a pure number k.

Now choose g in the next slice dx. The slice costs dx/g and leaves the state (E − g dx, U − E dx). The best choice satisfies

min over g of [1/g − g ∂S/∂E − E ∂S/∂U] = 0.

Inserting S gives

min over g of [1/g + 3kU²g/E⁴] = 2kU/E².

The minimum on the left lies at g = E²/(√(3k) U) and equals 2√(3k) U/E². Hence √(3k) = k, whose positive root is k = 3. The candidate rule is

g = E²/(3U).

The candidate can be checked against every competitor. Take S = 3U²/E³ and let g be arbitrary. Along the layer,

1/g + dS/dx = 1/g − 6U/E² + 9U²g/E⁴ = g (1/g − 3U/E²)² ≥ 0.

Integrating over the layer gives

ρ ≥ S(Ec,BV) − S(end) = 3BV²/Ec³ − S(end).

The end term is zero. If E₁ > 0, this follows from U → 0. If E₁ = 0, suppose g stays above some g₀ > 0. Then d(E²)/dx = −2gE ≤ −2g₀E, and integration from x to W gives E² ≥ 2g₀U. So S ≤ 3E/(4g₀²), which goes to zero with E.

The bound is reached when g = E²/(3U) throughout. Dividing the two state equations then gives

dU/dE = E/g = 3U/E, so U = BV (E/Ec)³.

Putting this back into the rule,

−dE/dx = Ec³/(3BV E), so E² = Ec² − 2Ec³x/(3BV) = Ec²(1 − x/W),

with W = 3BV/(2Ec) again. Multiplying g by ε/q reproduces N(x), and the bound reproduces Ron,sp.

Comparison with uniform doping

For constant g and a field that ends at E₁, BV = (Ec + E₁)W/2 and g = (Ec − E₁)/W. Therefore

ρ = W²/(Ec − E₁) = 4BV²/[(Ec + E₁)²(Ec − E₁)].

The triangular case E₁ = 0 gives 4BV²/Ec³. The graded optimum has 3 in place of 4, which is the reduction by one quarter.

Uniform doping can itself be improved by letting the field reach the substrate. The denominator is largest at E₁ = Ec/3, where ρ = (27/8) BV²/Ec³. Against this better uniform layer, grading saves one ninth.

Numbers for your model layer

Graded optimum:
width W = 19.8 µm
doping at the junction N(0) = 3.49 × 10¹⁵ cm⁻³
Ron,sp = 2.62 mΩ cm²

Uniform doping, triangular field:
width = 26.4 µm
doping = 5.23 × 10¹⁵ cm⁻³
Ron,sp = 3.50 mΩ cm²

These values rest on the assumed Ec, ε and μ, so they belong to the model.

The infinity at the substrate

The total donor dose is finite. Integrating Poisson's equation from Ec to zero gives ∫[0,W] N dx = εEc/q, which is 1.38 × 10¹³ cm⁻² here. The uniform triangular layer has the same dose.

The region near the substrate also carries little of the load. The voltage left beyond x is U = BV(1 − x/W)^(3/2), and the resistance left beyond x is the same fraction of the total. The last quarter of the width thus accounts for one eighth of both.

You can cap the doping at m times its junction value. Since N ∝ 1/E up to the cap, the cap begins at E = Ec/m, and s = λ′ max(E, Ec/m) with a new constant λ′. The two integrals of derivation 1 become

BV = λ′Ec³ [1/3 + 1/(6m³)]
ρ = λ′²Ec³ [1/3 + 2/(3m³)].

Eliminating λ′,

ρ = (3BV²/Ec³) (1 + 2/m³) / [1 + 1/(2m³)]².

For m = 4 the resistance is 1.5 percent above the optimum at the same BV. The highest doping in your model layer is then 1.41 × 10¹⁶ cm⁻³.

What each route assumes

Both routes share these premises:
- Field and current are one-dimensional, along x.
- Donors are fully ionised, and the blocking layer contains no mobile charge.
- Breakdown occurs when the peak field reaches Ec, whatever the doping profile.
- ε and μ are constant through the layer.
- In the on-state the whole layer conducts ohmically with electron density N.
- BV counts the voltage across the drift layer alone.

Derivation 1 also assumes that E can serve as a coordinate, which N > 0 guarantees, and that ρ is finite, so that the integral of s² exists. It needs no positive lower bound on N. It can also be extended to a mobility that depends on N: the integrand s² becomes s²/μ(N) with N = ε/(qs), which is still a function of s alone at each E.

Derivation 2 also assumes that N stays above some positive value, which makes the end term vanish when the field ends at zero. Its scaling step needs constant μ, because rescaling fields and lengths changes the doping. The scaling step serves to find S; the inequality that follows proves the minimum without it.